# Collapse and Revival of the NV Echo in a 13C Bath

## Symmetry and the form of the echo

The nitrogen-vacancy (NV) centre has electron spin $S=1$. Its zero-field splitting separates the level $m=0$ from the pair $m=\pm1$. Time reversal changes the sign of $\mathbf S$. At zero field it maps the nondegenerate level $m=0$ onto itself and exchanges $m=+1$ with $m=-1$. Hence

$$\langle 0|\mathbf S|0\rangle=-\langle 0|\mathbf S|0\rangle=0, \tag{1}$$

while $\langle\pm1|\mathbf S|\pm1\rangle=\pm\hat{\mathbf z}$ is allowed. A magnetic field along the NV axis $z$ commutes with $S_z$ and leaves these states unchanged, so (1) survives in an aligned field.

A $^{13}$C nucleus feels the electron through a coupling linear in $\mathbf S$. To first order in that coupling, a nucleus therefore sees the applied field alone when the electron is in $m=0$, and precesses at the bare Larmor frequency $\omega_L$. When the electron is in $m=-1$, the nucleus precesses at a frequency $\omega_1$ about another axis, and both depend on its position.

This fixes the form of the echo. If each free interval lasts $\tau$, the contribution of one nucleus can depend only on the angles $\omega_L\tau$ and $\omega_1\tau$ and on the angle $\theta$ between the two axes. If $\omega_L\tau$ is a multiple of $2\pi$, the $m=0$ precession does nothing to the nucleus, and the order in which the two precessions occur no longer matters. The echo compares just these two orders, so it must then be complete for every nucleus at once. The revival period of the pulse spacing is

$$T_L=\frac{2\pi}{\omega_L}, \tag{2}$$

and the first revival comes at total echo time $2T_L$.

## Hamiltonian and conditional fields

Set $\hbar=1$, so that energies are angular frequencies; numerical values are quoted divided by $2\pi$. For an aligned field $B$,

$$H=DS_z^2+\gamma_eBS_z+\sum_k\left[-\omega_LI_{k,z}+\mathbf S\cdot A_k\cdot\mathbf I_k\right],\qquad \omega_L=\gamma_nB. \tag{3}$$

Here $\gamma_e,\gamma_n>0$; the electron moment is opposite to $\mathbf S$ and the nuclear moment is along $\mathbf I$, which gives the two Zeeman signs. We assume $\varepsilon=\gamma_eB<D$. Couplings among the nuclei, the nitrogen nuclear spin and other sources of electron relaxation are left out.

Let $\mathbf a_x,\mathbf a_y,\mathbf a_z$ be the rows of the tensor $A_k$, so that $\mathbf S\cdot A_k\cdot\mathbf I_k=\sum_iS_i\,\mathbf a_i\cdot\mathbf I_k$. The operators $S_x$ and $S_y$ change $m$ and connect levels at least $D-\varepsilon$ apart. For $|A|\ll D-\varepsilon$ they drop out at first order. Taking the expectation value in level $m$ leaves, besides a constant electron energy $E_m$,

$$H_m=E_m+\sum_k\mathbf h_{m,k}\cdot\mathbf I_k,\qquad \mathbf h_{m,k}=-\omega_L\hat{\mathbf z}+m\,\mathbf a_{z,k}. \tag{4}$$

Split $\mathbf a_z$ into $A_{zz}$ along $z$ and a part of length $A_\perp$ normal to it. The precession frequencies in $m=0$ and $m=-1$ are

$$\omega_0=\omega_L,\qquad \omega_1=\sqrt{(\omega_L+A_{zz})^2+A_\perp^2}. \tag{5}$$

The plus sign arises because $\mathbf h_{-1}=-(\omega_L\hat{\mathbf z}+\mathbf a_z)$.

## The echo as a product over nuclei

An ideal first pulse prepares $(|0\rangle+|{-1}\rangle)/\sqrt2$. After a time $\tau$ an ideal $\pi$ pulse exchanges the two levels, and a second interval $\tau$ follows. Let $U_0$ and $U_1$ be the nuclear propagators over $\tau$ in levels $0$ and $-1$. The branch that starts in $|0\rangle$ acts on the nuclei with $U_1U_0$; the other acts with $U_0U_1$. Both acquire the electron phase $e^{-i(E_0+E_{-1})\tau}$, which cancels from their relative coherence.

The nuclear Zeeman energy is taken to be far below the thermal energy, so the nuclear state is the normalized identity. The coherence, scaled to 1 at $\tau=0$, is the overlap of the two branches. Since (4) is a sum over nuclei, the trace factorizes:

$$L(\tau)=\prod_kL_k,\qquad L_k=\tfrac12\mathrm{Tr}\left(U_1U_0U_1^\dagger U_0^\dagger\right). \tag{6}$$

Inside each factor the propagators are those of a single nucleus. With $\mathbf I=\boldsymbol\sigma/2$ and $\mathbf n_j=\mathbf h_j/\omega_j$,

$$U_j=c_j-is_j\,\mathbf n_j\cdot\boldsymbol\sigma,\qquad c_j=\cos\frac{\omega_j\tau}{2},\quad s_j=\sin\frac{\omega_j\tau}{2}. \tag{7}$$

Use $(\mathbf n_1\cdot\boldsymbol\sigma)(\mathbf n_0\cdot\boldsymbol\sigma)=\mathbf n_1\cdot\mathbf n_0+i(\mathbf n_1\times\mathbf n_0)\cdot\boldsymbol\sigma$ to multiply the propagators:

$$U_1U_0=a-i(\mathbf b+\mathbf d)\cdot\boldsymbol\sigma,\qquad U_0U_1=a-i(\mathbf b-\mathbf d)\cdot\boldsymbol\sigma, \tag{8}$$

$$a=c_0c_1-s_0s_1\mathbf n_0\cdot\mathbf n_1,\quad \mathbf b=c_1s_0\mathbf n_0+c_0s_1\mathbf n_1,\quad \mathbf d=s_0s_1\,\mathbf n_1\times\mathbf n_0. \tag{9}$$

Only the cross product changes sign when the order is reversed. Because $U_1^\dagger U_0^\dagger=(U_0U_1)^\dagger$ and the Pauli matrices are traceless, (6) becomes

$$L_k=a^2+(\mathbf b+\mathbf d)\cdot(\mathbf b-\mathbf d)=a^2+b^2-d^2. \tag{10}$$

Unitarity of $U_1U_0$ requires $a^2+|\mathbf b+\mathbf d|^2=1$. The vector $\mathbf b$ lies in the plane of $\mathbf n_0$ and $\mathbf n_1$, and $\mathbf d$ is normal to it, so $\mathbf b\cdot\mathbf d=0$ and $a^2+b^2=1-d^2$. Therefore $L_k=1-2d^2$, or

$$L_k=1-2\sin^2\theta_k\,\sin^2\frac{\omega_L\tau}{2}\,\sin^2\frac{\omega_{1k}\tau}{2},\qquad \sin\theta_k=|\mathbf n_0\times\mathbf n_1|=\frac{A_{\perp,k}}{\omega_{1k}}. \tag{11}$$

A nucleus with $A_\perp=0$ has parallel axes and does not affect the echo. Its $A_{zz}$ shifts the electron frequency by a constant amount, which the $\pi$ pulse refocuses.

## Revival

The factor $\sin^2(\omega_L\tau/2)$ in (11) is common to all nuclei. At $\tau=nT_L$ it vanishes, so

$$L(nT_L)=1 \tag{12}$$

for any set of couplings within the model (4). The propagator $U_0$ is then $(-1)^n$, which commutes with $U_1$. The frequencies $\omega_{1k}$ need not be commensurate with $\omega_L$ or with one another.

To find the shape near the first revival, put $\tau=T_L+\delta$. Then $\sin^2(\omega_L\tau/2)=\sin^2(\omega_L\delta/2)\approx\omega_L^2\delta^2/4$. The other sine may be evaluated at $T_L$ if $\omega_{1k}|\delta|\ll1$ and also $\omega_{1k}|\delta|/2\ll|\tan(\omega_{1k}T_L/2)|$ for the nuclei that carry the loss. The second condition is the strict one for weakly coupled nuclei: there $\omega_{1k}\approx\omega_L$, this sine nearly vanishes at $T_L$, and outside a narrow range of $\delta$, but still for $\omega_L|\delta|\ll1$, the loss grows nearly as $\delta^4$, as (16) below shows. Taking the logarithm of the product and keeping order $\delta^2$ gives

$$L\approx\exp\left(-\frac{\delta^2}{2\sigma^2}\right),\qquad \sigma=\frac1{\omega_L\sqrt G},\qquad G=\sum_k\sin^2\theta_k\sin^2\frac{\omega_{1k}T_L}{2}. \tag{13}$$

This fixes the curvature at the peak. It describes the whole peak only if $\sigma$ itself satisfies the small-angle conditions.

## Collapse

For $\omega_L\tau\ll1$ and $\omega_{1k}\tau\ll1$, replace both sines in (11) by their arguments:

$$L_k\approx1-2\frac{A_{\perp,k}^2}{\omega_{1k}^2}\,\frac{\omega_L^2\tau^2}{4}\,\frac{\omega_{1k}^2\tau^2}{4}=1-\frac{\omega_L^2A_{\perp,k}^2\tau^4}{8}. \tag{14}$$

The frequency $\omega_{1k}$ cancels. When each deviation from 1 is small, $\ln(1-x)\approx-x$, and the product is

$$L\approx\exp\left[-\left(\frac{\tau}{\tau_c}\right)^4\right],\qquad \tau_c=\left(\frac{8}{\omega_L^2\sum_kA_{\perp,k}^2}\right)^{1/4}. \tag{15}$$

The fourth power has a direct origin. For short $\tau$, $U_1U_0U_1^\dagger U_0^\dagger\approx\exp(-\tau^2[H_1,H_0])$, where $H_j=\mathbf h_j\cdot\mathbf I$ and $[H_1,H_0]=i(\mathbf h_1\times\mathbf h_0)\cdot\mathbf I$. This is a rotation by the angle $\phi=\tau^2\omega_LA_\perp$, whose half trace is $\cos(\phi/2)\approx1-\phi^2/8$, in agreement with (14).

A second limit covers a full period for weakly coupled nuclei. If $|\mathbf a_z|\ll\omega_L$ and $|A_{zz}|\tau\ll1$, then $\omega_1\approx\omega_L$ in both the amplitude and the phase, and

$$L\approx\exp\left[-2\sum_k\frac{A_{\perp,k}^2}{\omega_L^2}\sin^4\frac{\omega_L\tau}{2}\right]. \tag{16}$$

The minimum is at $\tau=T_L/2$. It is deep if $2\sum_kA_{\perp,k}^2\gg\omega_L^2$, which many weakly coupled nuclei can achieve together. In this limit the collapse does not need a spread of $\omega_{1k}$: the nuclei move almost in step, and their small losses multiply. In the same limit, raising the field makes the collapse shallower, because the exponent in (16) at $T_L/2$ falls as $1/\omega_L^2$.

## What the m = 0 level supplies

Consider instead two electron levels with $\langle\mathbf S\rangle=\pm s\hat{\mathbf z}$. The pair $m=\pm1$ has $s=1$, and an ordinary spin-1/2 electron has $s=1/2$. The conditional fields are $\mathbf h_\pm=-\omega_L\hat{\mathbf z}\pm s\,\mathbf a_z$. The algebra from (7) to (10) did not use the value of $\omega_0$, so it still applies. With $\mathbf h_+\times\mathbf h_-=2s\omega_L\,\hat{\mathbf z}\times\mathbf a_z$,

$$L_k=1-2\left(\frac{2s\,\omega_LA_{\perp,k}}{\omega_{+,k}\omega_{-,k}}\right)^2\sin^2\frac{\omega_{+,k}\tau}{2}\,\sin^2\frac{\omega_{-,k}\tau}{2}. \tag{17}$$

Both frequencies now depend on the nucleus, and no factor is common to the bath. This removes the reason for a complete revival at $T_L$.

The loss is small when the couplings are weak. To first order $\omega_\pm\approx\omega_L\mp sA_{zz}$, so each squared sine at $\tau=T_L$ is about $(\pi sA_{zz}/\omega_L)^2$, and

$$1-L_k(T_L)\approx8s^2\frac{A_{\perp,k}^2}{\omega_L^2}\left(\frac{\pi sA_{zz,k}}{\omega_L}\right)^4. \tag{18}$$

This is of sixth order in coupling over Larmor frequency. A distant bath therefore nearly revives without an $m=0$ level. The vanishing first-order field in $m=0$ makes the revival independent of coupling strength, so that near nuclei take part in it too.

## A worked bath

The example uses round model values for the zero-field splitting and the nuclear moment, not the measured constants of NV and $^{13}$C: $D/2\pi=3000$ MHz, $\gamma_n/2\pi=10$ MHz/T and $B=5$ mT. For $\gamma_e$ the program uses the free-electron value, $\gamma_e/2\pi=28025$ MHz/T. A total of 535 nuclei are placed at random between 0.5 and 4 nm from the electron, at a density of 2 nm$^{-3}$. For point dipoles with the signs of (3),

$$A_{ij}=\frac{C}{r^3}(3n_in_j-\delta_{ij}),\qquad C=\frac{\mu_0\gamma_e\gamma_n\hbar}{4\pi},\qquad \frac{C}{2\pi}=18.57\ \text{kHz nm}^3, \tag{19}$$

where $\mathbf n$ is the unit vector from electron to nucleus. Contact coupling is omitted here, although (11) would allow it.

The Larmor frequency is $10\times0.005$ MHz, which is 50 kHz, so $T_L=20$ µs and the first revival occurs at total time 40 µs.

The nearest nucleus is at 0.714 nm, with $A_{zz}/2\pi=85.81$ kHz and $A_\perp/2\pi=47.31$ kHz. From (5),

$$\frac{\omega_1}{2\pi}=\sqrt{(50+85.81)^2+47.31^2}\ \text{kHz}=143.8\ \text{kHz},$$

and $\sin^2\theta=(47.31/143.8)^2=0.108$. At $\tau=T_L/2$ the Larmor sine is 1 and $\sin^2(\omega_1\tau/2)=0.963$, so this nucleus contributes $1-2(0.108)(0.963)=0.79$.

For the whole bath $\left(\sum_kA_{\perp,k}^2\right)^{1/2}/2\pi=112.8$ kHz. In angular units this is 0.709 µs$^{-1}$, and $\omega_L=0.314$ µs$^{-1}$. Equation (15) gives

$$\tau_c=\left(\frac{8}{0.314^2\times0.709^2}\right)^{1/4}\text{µs}\approx3.56\ \text{µs}.$$

The full product first falls below $1/e$ at 4.09 µs. The estimate is 13% below this value. At that time both small-angle conditions of (14) fail: $\omega_L\tau/2\approx0.64$ for every nucleus, and $\omega_1\tau/2\approx1.8$ for the nearest one. The nearest nucleus is not the main cause, since without it the estimate is still 11% low. The signal over one period is:

| $\tau$ (µs) | $L$ |
|---:|---:|
| 2 | 0.918 |
| 5 | 0.169 |
| 10 | 0.031 |
| 15 | 0.238 |
| 18 | 0.824 |
| 19 | 0.961 |
| 20 | 1.000 |

Between $0.4T_L$ and $0.6T_L$, $|L|$ stays below 0.06. Doubling the field moves the revival peak from 20 to 10 µs, as (2) requires.

The weak-coupling formula (16), applied to the entire bath, would give $\exp[-2(112.8/50)^2]\approx4\times10^{-5}$ at half a period, far below the computed 0.031. The near nuclei violate its assumptions. For the 478 nuclei beyond 2 nm it works: it gives 0.736, against 0.740 from the product.

At the revival $G=0.691$, so (13) gives $\sigma=1/(0.314\sqrt{0.691})\approx3.83$ µs. Neither $\omega_L\sigma\approx1.2$ nor, for the nearest nucleus, $\omega_1\sigma\approx3.5$ is small, so the Gaussian holds only near the top. Replacing the Larmor sine by its argument overstates the loss and cannot explain a computed signal below the Gaussian; the step that fails is holding the other sine at its value at $T_L$. For the nearest nucleus $\omega_1|\delta|\approx0.9$ at $|\delta|=1$ µs; one microsecond before the peak this nucleus supplies about a third of the discrepancy in $\ln L$, and the other nuclei within 2 nm nearly all of the rest. One microsecond before the peak the Gaussian gives 0.966, against 0.961; two microseconds before, it gives 0.873, against 0.824.

The same bath shows what is lost without $m=0$. For the pair $m=\pm1$ the signal at $T_L$ is $-0.08$, and its largest value between $0.6T_L$ and $1.4T_L$ is 0.34. For a spin-1/2 electron the two values are 0.54 and 0.67. With the nuclei beyond 2 nm alone, both pairs return to within about $10^{-4}$ of 1, in line with (18).

## Where the revival ceases to be complete

**Higher-order hyperfine coupling.** At $B=0$ the electron and one nucleus together have half-integer spin. Kramers' theorem then makes every level at least doubly degenerate. For $|A|\ll D$ the two nuclear states in $m=0$ form such a doublet, so hyperfine coupling alone cannot split them. A correction to $\mathbf h_0$ needs the magnetic field.

The second-order term shows this. Let $X=\mathbf a_x\cdot\mathbf I$ and $Y=\mathbf a_y\cdot\mathbf I$. The spin-1 matrix elements give

$$(S_xX+S_yY)|0\rangle=\tfrac1{\sqrt2}\left[|{+1}\rangle(X-iY)+|{-1}\rangle(X+iY)\right]. \tag{20}$$

The intermediate levels lie $D\pm\varepsilon$ above $m=0$. With nuclear energies neglected in the denominators,

$$H_0^{(2)}=-\frac12\left[\frac{(X+iY)(X-iY)}{D+\varepsilon}+\frac{(X-iY)(X+iY)}{D-\varepsilon}\right]. \tag{21}$$

Since $[X,Y]=i(\mathbf a_x\times\mathbf a_y)\cdot\mathbf I$, the two numerators are $X^2+Y^2\pm(\mathbf a_x\times\mathbf a_y)\cdot\mathbf I$. For one spin 1/2, $X^2$ and $Y^2$ are constants. The remaining spin term is

$$\delta\mathbf h_0=-\frac12\left[\frac1{D+\varepsilon}-\frac1{D-\varepsilon}\right]\mathbf a_x\times\mathbf a_y=\frac{\varepsilon}{D^2-\varepsilon^2}\,\mathbf a_x\times\mathbf a_y. \tag{22}$$

It vanishes at $B=0$, as Kramers' theorem demands, and is odd in $B$, as time reversal requires. For a test tensor with elements of several MHz, diagonalization gives an $m=0$ splitting of 49.703 kHz, and (22) gives 49.704 kHz; the bare value is 50 kHz.

With several nuclei, $X$ and $Y$ become sums over the bath, and $X^2+Y^2$ also contains nuclear pair couplings of order $A^2/D$. In a full simulation of the electron with two nuclei, each coupled to the electron as a point dipole but not directly to the other, all these terms change $L$ by at most $2\times10^{-5}$ at the five pulse spacings examined.

**Field tilt.** A transverse field $B_x$ mixes $m=\pm1$ into $m=0$. With $\varepsilon_z=\gamma_eB_z$, first-order perturbation theory gives

$$|\tilde0\rangle=|0\rangle-\frac{\gamma_eB_x}{\sqrt2}\left[\frac{|{+1}\rangle}{D+\varepsilon_z}+\frac{|{-1}\rangle}{D-\varepsilon_z}\right]. \tag{23}$$

Using $\langle0|S_x|{\pm1}\rangle=1/\sqrt2$ and adding the two conjugate cross terms,

$$\langle S_x\rangle=-\gamma_eB_x\left[\frac1{D+\varepsilon_z}+\frac1{D-\varepsilon_z}\right]=-\frac{2D\gamma_eB_x}{D^2-\varepsilon_z^2}. \tag{24}$$

The $m=0$ field becomes $\mathbf h_{0,k}=-\gamma_n\mathbf B+\langle S_x\rangle\mathbf a_{x,k}$. It differs between nuclei, and the common zero is lost. The resulting phase errors accumulate with $\tau$. In the example, a tilt of 5° gives $\langle S_x\rangle=-0.008$ and $L=0.9999$ at $T_L$ and 0.986 at $5T_L$. At 30°, $\langle S_x\rangle=-0.047$ and the values at these two times are 0.98 and 0.65. At this tilt the peaks also move away from multiples of $T_L$. In this bath they come later: the first revival reaches 0.99 near 20.5 µs, and $L$ is 0.72 near 102 µs. The direction of the shift depends on where the nuclei sit, and in another bath the peaks can come earlier.

**Coupled nuclei.** If the nuclei interact, the $m=0$ propagator at $\tau=nT_L$ is no longer a multiple of the identity, and the proof of (12) fails. The decay of successive revivals from this cause lies outside the present model. The numerical check printed below tests (11), (12), the curvature in (13), the short-time law (15), the weak-coupling law (16) and the two corrections (22) and (24). For the level pairs without $m=0$ it checks only bounds on the revival height and does not evaluate (18).

## Values computed for the example and the checks

```
zero-field splitting D = 3000 MHz
electron gyromagnetic ratio / 2pi = 28025.0 MHz/T
nuclear gyromagnetic ratio / 2pi = 10.0 MHz/T
field B = 5.0 mT
electron Zeeman frequency = 140.12 MHz
nuclear density = 2.0 nm^-3, shell 0.5 to 4.0 nm
number of nuclei = 535
dipole constant = 18.570 kHz nm^3
Larmor frequency = 50.00 kHz
Larmor period T_L = 20.000 us; total echo time 2 T_L = 40.000 us
nearest nucleus: distance = 0.7137 nm
nearest nucleus: A_zz = 85.81 kHz
nearest nucleus: A_perp = 47.31 kHz
nearest nucleus: frequency in m=-1 = 143.82 kHz
nearest nucleus: sin^2(theta) = 0.1082
nearest nucleus: echo factor at T_L/2 = 0.7916
range of m=-1 frequencies = 36.15 to 143.82 kHz
root of summed A_perp^2 = 112.82 kHz
collapse: tau where L first falls below 1/e = 4.086 us
collapse: quartic-law estimate of that tau = 3.564 us
early -ln L at tau = 0.1 us: direct 6.1965e-07, law 6.1989e-07
L at tau = 1.00 us: +0.99405
L at tau = 2.00 us: +0.91794
L at tau = 5.00 us: +0.16905
L at tau = 10.00 us: +0.03121
L at tau = 15.00 us: +0.23773
L at tau = 18.00 us: +0.82415
L at tau = 19.00 us: +0.96063
L at tau = 20.00 us: +1.00000
largest |L| for tau between 0.4 and 0.6 T_L = 0.05713
revival peak at 5 mT: 20.00 us; at 10 mT: 10.00 us
revival sum G = 0.6909; Gaussian width sigma = 3.830 us
nuclei beyond 2 nm: count 478, L at T_L/2 = 0.7396, weak law 0.7364
largest error of weak law beyond 2 nm = 0.0047
full electron + 2 nuclei: smallest L = 0.2216, L at T_L = 1.000000
full simulation minus product formula, largest = 1.9e-05
pair m=+1/-1: L at T_L = -0.0840, max in 0.6-1.4 T_L = 0.3413
pair m=+1/-1, nuclei beyond 2 nm only: L at T_L = 0.99989
pair spin-1/2: L at T_L = +0.5407, max in 0.6-1.4 T_L = 0.6659
pair spin-1/2, nuclei beyond 2 nm only: L at T_L = 1.00000
strong tensor, m=0 splitting at B=0: below 1e-6 kHz is True
strong tensor, m=0 splitting at B: exact 49.7032 kHz, second order 49.7039 kHz
tilt 5 deg: <S_x> in m=0 = -0.00816, L at T_L = 0.9999, at 5 T_L = 0.9860
tilt 30 deg: <S_x> in m=0 = -0.04673, L at T_L = 0.9816, at 5 T_L = 0.6534
```
